# Why Hartree-Fock semiconductor Bloch equations miss the biexciton

Before a pump-probe or four-wave-mixing calculation is begun, one has to decide what to store. The Hartree-Fock (HF) semiconductor Bloch equations need one-particle density matrices, with of order $N^2$ entries on $N$ sites. Keeping the joint amplitude of two electrons and two holes needs $N^4$ entries: for 12 sites, 20736 instead of 144. If the signal depends on two excitons of opposite spin, the cheaper choice can return zero where the true answer is a resolved line. These notes separate the contributions to the third-order response and weigh them.

## The model and its assumptions

Each site of a ring carries electron operators $c_{i\sigma}$ and hole operators $d_{i\sigma}$. The label $\sigma=\pm$ names the pair species created by $\sigma^\pm$ light. The matter Hamiltonian is

$$H_0=\sum_{ij\sigma}\left(t^e_{ij}c^\dagger_{i\sigma}c_{j\sigma}+t^h_{ij}d^\dagger_{i\sigma}d_{j\sigma}\right)+\tfrac12\sum_{ij}V_{ij}:\!\rho_i\rho_j\!:,$$

with $\rho_i=\sum_\sigma(c^\dagger_{i\sigma}c_{i\sigma}-d^\dagger_{i\sigma}d_{i\sigma})$. Colons denote normal ordering, so that a particle does not interact with itself. In Gaussian units $V_{ij}=e^2/(\varepsilon\sqrt{r_{ij}^2+w^2})$, where $w$ is a softening length that stands in for the finite cross-section of a wire. It is not the geometric width, and for hard walls it is considerably shorter than the width.

In the rotating-wave approximation the light adds $-\sum_\sigma g_\sigma(t)(M_\sigma^\dagger+M_\sigma)$, where $M_\sigma=\sum_k d_{k\sigma}c_{k\sigma}$ and $g=\mu E$ is a real coupling energy. The system starts in the vacuum of pairs $|0\rangle$, and there is no bath. $H_0$ conserves the number of pairs of each species.

The pair operator $Y_{ij}=d_ic_j$ removes a hole at $i$ and an electron at $j$. Its mean $P_{ij}=\langle Y_{ij}\rangle$ gives the optical polarization $\sum_kP_{kk}$.

## An equation of motion that does not close

From $i\hbar\dot P_{ij}=\langle[Y_{ij},H]\rangle$ we need three commutators. Hopping gives $\sum_l(t^e_{jl}Y_{il}+t^h_{il}Y_{lj})$. For the Coulomb term,

$$[c_j,H_C]=\sum_lV_{jl}\rho_lc_j,\qquad [d_i,H_C]=-\sum_lV_{il}\rho_ld_i,$$

since a hole has the opposite charge. In $[d_ic_j,H_C]=d_i[c_j,H_C]+[d_i,H_C]c_j$ the first term contains $d_i\rho_l=\rho_ld_i-\delta_{il}d_i$. The extra piece is the attraction within the pair:

$$[Y_{ij},H_C]=-V_{ij}Y_{ij}+\sum_l(V_{jl}-V_{il})\rho_lY_{ij}.$$

For the light, $[Y_{ij},M]=0$, and for equal spin, moving creation operators to the left gives

$$[d_ic_j,\textstyle\sum_kc_k^\dagger d_k^\dagger]=\delta_{ij}-d_j^\dagger d_i-c_i^\dagger c_j .$$

For opposite spin this commutator vanishes. Let $L$ be the one-pair Hamiltonian, which contains both hoppings and $-V_{ij}$. Then

$$i\hbar\dot P_{ij}=(LP)_{ij}-g\left(\delta_{ij}-\langle d_j^\dagger d_i\rangle-\langle c_i^\dagger c_j\rangle\right)+\sum_l(V_{jl}-V_{il})\langle\rho_lY_{ij}\rangle. \tag{1}$$

No approximation has been made within the model. The exciton is in $L$, so linear absorption needs nothing further. The last term contains four operators, and everything depends on how it is treated.

## Counting powers of the field

Light changes the pair number by one, and $H_0$ does not change it. The $n$-pair part $|\psi_n\rangle$ of the state is therefore of order $E^n$. Let $A$ remove $n$ pairs and $B$ remove $m$ pairs. The lowest-order part of $\langle A^\dagger B\rangle$ comes from the vacuum left between them:

$$\langle A^\dagger B\rangle=\langle\psi_n|A^\dagger|0\rangle\langle0|B|\psi_m\rangle+O(E^{n+m+2})=\langle A^\dagger\rangle\langle B\rangle+O(E^{n+m+2}).$$

This is the basis of dynamics-controlled truncation. It factorizes creation from annihilation, but it does not permit a factorization inside $\langle B\rangle$.

For the density, $c_j|\psi_1\rangle$ contains one hole, so we insert $\sum_md_m^\dagger|0\rangle\langle0|d_m$:

$$\langle c_i^\dagger c_j\rangle=\sum_m\langle c_i^\dagger d_m^\dagger\rangle\langle d_mc_j\rangle=\sum_mP^*_{mi}P_{mj}=(P^\dagger P)_{ij}.$$

In the same way $\langle d_j^\dagger d_i\rangle=(PP^\dagger)_{ij}$. For the Coulomb term define the four-particle amplitude $B_{ml,ij}=\langle Y_{ml}Y_{ij}\rangle$, where the first pair may have either spin. The same insertion gives

$$\langle c_l^\dagger c_lY_{ij}\rangle=\sum_mP^*_{ml}B_{ml,ij},\qquad\langle d_l^\dagger d_lY_{ij}\rangle=\sum_mP^*_{lm}B_{lm,ij}.$$

In the second expression two signs from reordering $c$ and $d$ cancel. We subtract it from the first, because holes enter $\rho_l$ with a minus sign, and exchange the names $l$ and $m$ in it. The last term of (1) becomes

$$S_{ij}=\sum_{ml}P^*_{ml}W_{ml,ij}B_{ml,ij},\quad W_{ml,ij}=V_{lj}+V_{mi}-V_{mj}-V_{li}. \tag{2}$$

$W$ is the interaction energy of two pairs: two repulsions and two cross attractions. $S$ is summed over the spin of the first pair. Equations (1) and (2) show that the third-order polarization requires the two-pair amplitude at second order.

## Splitting the four-particle amplitude

For opposite spins all four particles are distinguishable. The Schrödinger equation for $\langle0|Y_{ml}Y_{ij}|\psi_2\rangle$ contains both one-pair Hamiltonians, the interaction $W$, and the creation of either pair in the presence of the other:

$$i\hbar\dot B=(L\otimes1+1\otimes L+W)B-g'\delta_{ml}P_{ij}-gP'_{ml}\delta_{ij}.$$

Primes mark the first species. At first order $i\hbar\dot P=LP-g\delta$, so the product $P'_{ml}P_{ij}$ obeys the same equation without $W$. Put $B=P'P+C$ and subtract:

$$i\hbar\dot C=(L\otimes1+1\otimes L+W)C+W\,P'P. \tag{3}$$

The light terms have cancelled. The correlation $C$ is driven by the force between pairs, and its free oscillations have the two-pair eigenenergies. The lowest of these is the biexciton energy $E_{xx}$.

For equal spins $B$ changes sign when two electrons are exchanged, so $B=P_{ml}P_{ij}-P_{mj}P_{il}+C$. The exchanged product already contains the attractions $-V_{mj}-V_{il}$, and what it lacks is $W^x=V_{lj}+V_{mi}-V_{ml}-V_{ij}$. The source in (3) is then $W P_{ml}P_{ij}-W^xP_{mj}P_{il}$.

HF theory sets $C=0$. We can now weigh the contributions one by one.

## Contribution 1: Pauli blocking

The term $+g(P^\dagger P+PP^\dagger)$ in (1) reduces the coupling where states are filled. It acts between equal spins, is contained in HF, and is absent from the cross-circular signal.

## Contribution 2: the mean-field Coulomb term

For opposite spins, inserting $B=P'P$ in (2) gives

$$S^{HF}_{ij}=P_{ij}\sum_l(V_{jl}-V_{il})q_l,\qquad q_l=\sum_m\left(|P'_{ml}|^2-|P'_{lm}|^2\right).$$

This is the electrostatic potential of the pumped pairs. On a uniform ring $q_l$ is the same at every site, and its sum is zero because pairs are neutral. Hence $q_l=0$ and $S^{HF}=0$.

The result is not limited to third order. Start HF from the vacuum of a uniform ring with uniform light. The equations then preserve translation symmetry and the separate neutrality of each species, so the Hartree field stays zero. They also generate no coherence between the species, so no Fock term connects them. Within HF the $\sigma^-$ response does not notice the $\sigma^+$ pump.

For equal spins the direct part vanishes for the same reason, but the exchange part $-\sum_{ml}P^*_{ml}W_{ml,ij}P_{mj}P_{il}$ generally remains. HF therefore does have a Coulomb nonlinearity in the co-circular channel. Its two-pair factor is a product of one-pair amplitudes and oscillates freely at sums $E_a+E_b$ of one-pair energies. A biexciton energy is not such a sum.

## Contribution 3: the correlation

What remains is $\sum P^*WC$. For opposite spins on a uniform ring it is the whole third-order interaction between the species. Since $C$ is itself driven by $W$, this signal begins at second order in the force between pairs, whereas the mean-field term is the vanishing first order.

When is it small? If $m=l$ or $i=j$, one pair sits on a single site and $W=0$ identically. This does not free tightly bound pairs from correlation. Let $U$ be the drop of $V$ from distance zero to one site. If the pairs swap partners, so that each electron shares a site with the hole of the other species on neighbouring sites, then $W=-2U$. This cancels the cost of breaking both pairs, and the swapped state is reached in two hops, at the same order $t^2/U$ as the hopping of an exciton. On a ring of 10 sites with the hoppings of the wire below and $w=0.5$ nm, electron and hole share a site with probability 0.996, yet the biexciton is bound by 0.50 meV, about $1.5\,t_e^2/U$ with $t_e$ the electron hopping energy. Tight binding makes the correlation slow, not absent. The limit that does hold is short time: $C$ starts from zero and needs time to grow. In the example below $V$ falls by 4.2 meV from distance zero to one site, which sets a time $\hbar/(4.2\ \mathrm{meV})\approx160$ fs. For signals much shorter than this, blocking and exchange can suffice in the co-circular channel; in the cross-circular channel HF still has nothing to offer.

## Weighing the three on a small ring

A ring of three sites is small enough for propagation in its full Fock space, with no truncation of the pair number. The spacing is 8 nm and the other parameters are those of the wire below. Both fields have the same envelope $e^{-t^2/\tau^2}$ with $\tau=20$ fs, tuned to the lowest exciton. The third-order part was extracted from pulse areas $\int g\,dt/\hbar=0.02$, 0.04 and 0.08. Deviations are norms over the time trace up to 320 fs, relative to the full result.

Equations (1) to (3) reproduce the full signal to within $10^{-4}$ in both channels. HF deviates by 44 % in the co-circular channel. Its cross-circular signal is zero to rounding, although the true one is 0.48 times as large as the co-circular one.

The zero depends on symmetry, so a second case removes it. The electron levels were shifted by 0, 6 and $-3$ meV and the hole levels by 2, $-4$ and 5 meV. The pumped pairs now carry local charge, and HF gives a cross-circular signal 1.3 times as large as the true one. It is nevertheless wrong by 164 %, which is worse than predicting zero. A nonzero HF signal in a disordered system is thus no sign that the biexciton has been included: its source is still a product of one-pair amplitudes.

## Why the mean of $W$ vanishes and the pair still binds

Let $x_{ij}$ be the lowest exciton on the uniform ring, normalized, with energy $E_x$. Use $x\otimes x$ as a trial state for two excitons of opposite spin. The electron density and the hole density of $x$ are both $1/N$ at every site, so

$$\langle W\rangle=\frac1{N^2}\sum_{ab}(V_{ab}+V_{ab}-V_{ab}-V_{ab})=0 .$$

The trial energy is $2E_x$. The state is not an eigenstate, because $W$ varies over configurations in which $x\otimes x$ is nonzero. The variational principle then gives $E_{xx}<2E_x$ strictly, for every finite uniform ring of this model. The energy is gained when the excitons adjust their relative position and shape to $W$. HF retains the average of $W$ and discards this adjustment.

The inequality alone does not prove binding on an infinite chain, since a finite ring forces the excitons to meet. That has to be judged from the dependence on ring length.

## What a probe pulse sees

Suppose a $\sigma^+$ pump has left an exciton $|X\rangle$ with probability $p$. A short weak $\sigma^-$ pulse of area $\theta$ multiplies the state by $1+i\theta(M^\dagger+M)$. The number of $\sigma^+$ pairs is conserved, so vacuum and exciton contribute separately:

$$\langle M(t)\rangle=i\theta\left[(1-p)\langle0|M(t)M^\dagger|0\rangle+p\langle X|M(t)M^\dagger|X\rangle\right].$$

Inserting eigenstates and taking the absorptive part gives the change in absorption,

$$\Delta A(\hbar\omega)\propto p\Big[\sum_n|\langle n|M^\dagger|X\rangle|^2\delta(\hbar\omega-E_n+E_x)-\sum_m|\langle m|M^\dagger|0\rangle|^2\delta(\hbar\omega-E_m)\Big]. \tag{4}$$

The biexciton appears at $\hbar\omega=E_{xx}-E_x$, below the exciton line.

Two sums restrict this change. The total strength is $\langle MM^\dagger\rangle=N$ in both terms, because the pumped exciton has the other spin and blocks nothing. The mean energy does not move either: $M^\dagger$ creates electron and hole on the same site, where $W=0$. Correlation therefore redistributes strength without changing its total or its mean energy, so new absorption below the exciton line must be balanced elsewhere.

## Worked example: a wire of 12 sites

The inputs are rough values in the regime of a GaAs quantum wire: masses $0.07\,m_0$ and $0.35\,m_0$, $\varepsilon=12.5$, $w=8$ nm, spacing $a=8$ nm and a gap of 1.55 eV. The hopping energies $\hbar^2/(2ma^2)$ are 8.5 meV for electrons and 1.7 meV for holes. The Coulomb energy is 14.4 meV at distance zero and 10.2 meV at one site.

Diagonalization of $L$ puts the exciton 9.23 meV below the gap, with an rms electron-hole distance of 10 nm. Two independent excitons have energy $-18.45$ meV relative to twice the gap, and the two-pair ground state lies at $-19.18$ meV. The biexciton binding energy is the difference, 0.73 meV. The exciton line is at 1.54077 eV (804.69 nm) and the biexciton line at 1.54004 eV (805.07 nm). The absolute positions follow from the assumed gap; the separation of 0.38 nm is the result.

Take $p=0.05$ excitons on the 96 nm ring, or $5.2\times10^3$ per cm, and Lorentzian lines of half width 0.3 meV. The biexciton line has 0.563 times the strength of the exciton line. In units of the linear exciton peak it adds $0.05\times0.563=0.028$ at its centre. The exciton line removed by the pump has a tail there of relative height $0.3^2/(0.3^2+0.73^2)=0.14$, which costs $0.05\times0.14=0.007$. The estimate is $+0.021$, and the full sum over states gives $+0.022$.

At the exciton line the removal costs 0.050 and the biexciton tail returns $0.028\times0.14=0.004$, which would leave $-0.046$. The full value is $-0.041$; the difference comes from the other two-pair states. On this uniform ring HF predicts zero at both energies.

The ratio 0.563 belongs to this ring length. A delocalized exciton has strength proportional to $N$, while the transition from one exciton to a bound biexciton has a strength independent of $N$ on a long ring. The ratio therefore falls as $1/N$, and at fixed $p$ so does the density. The useful quantity is therefore the ratio times the ring length, which is 54 nm for 12 sites and 59 nm for 24: in units of the linear exciton peak, the new line alone adds about the exciton density per length times this length, as long as the product is small. The net change at its centre is lower, 0.022 instead of 0.028 in the example, because the tail of the bleached exciton line is subtracted.

## How far the number can be trusted

With the spacing held at 8 nm, the binding is 1.16, 0.73 and 0.69 meV for 8, 12 and 16 sites. On the ring of 8 sites the two excitons cannot move apart, and the difference $2E_x-E_{xx}$ is larger there than the binding on a long ring. The last step changes the value by 6 %, which is consistent with a bound state that fits into the ring. With the length held at 96 nm, a spacing of 6 nm gives 0.72 meV. The model's answer is thus about 0.7 meV. At the same length and a spacing of 3 nm the binding is still 0.72 meV, while the exciton energy moves from 9.23 to 9.09 meV below the gap. Both change by about 1.5 %, so the decimals of the exciton energy should not be trusted. The strength ratio times the ring length moves from 54 to 56 nm.

In GaAs quantum wells and wires, exciton binding energies are roughly 10 meV and biexciton binding energies roughly 1 to 2 meV, so the model lies on the low side for the biexciton. The softening $w=8$ nm is the most sensitive input, and it is large for a wire 8 nm thick. Averaging the Coulomb energy over hard-wall ground states gives 68 meV at distance zero for a cross-section of $8\times8$ nm and 37 meV for $8\times24$ nm, instead of 14.4 meV. The exciton is then bound by about 25 and 15 meV, and the biexciton by roughly 4 and 2 meV. The exciton energy of the example is matched only near $8\times60$ nm, where the electron subbands are 4 meV apart and a single subband no longer suffices. The 0.7 meV belongs to the chosen $w$, not to a wire 8 nm wide. Replacing the static dielectric constant by the high-frequency value 10.9 raises the binding to 0.79 meV. Electron-hole exchange, which is left out, has an estimated scale of 0.09 meV, about an eighth of the binding. The heavy-light hole splitting is estimated at 48 meV for hard walls 8 nm apart in one direction, but at only about 18 meV for Al$_{0.3}$Ga$_{0.7}$As barriers. The second value is comparable with the Coulomb energies here, so keeping one hole band is a rough approximation even in a flat wire. The hole mass is then a weak point. The value $0.35\,m_0$ suits the direction of confinement, while along such a wire the heavy hole would have roughly $0.11\,m_0$. With that mass a ring of 24 sites gives a biexciton binding of 0.60 meV instead of 0.68 meV, and an exciton 8.65 meV below the gap instead of 9.22 meV; the strength ratio times the ring length grows from 59 to about 80 nm. For the lighter hole, reducing the spacing to 4.8 nm at the same length changes these values to 0.58 meV and 8.56 meV. Softer walls would reduce the splitting, and comparable confinement in the second direction would mix the two kinds of hole.

Real wires also break the assumed uniformity. A change of 0.28 nm in width along one direction shifts the gap by about 7 meV in the hard-wall estimate and by about 3 meV with Al$_{0.3}$Ga$_{0.7}$As barriers, several times the binding in either case. If such a region is longer than the biexciton, both lines should move together and their separation should largely survive; shorter regions would alter the binding itself, which is not calculated here. Temperature matters too: the binding corresponds to 8.5 K, and at 10 K the thermal energy of 0.86 meV already exceeds it.

## Where the truncation itself fails

Equations (1) to (3) are a third-order theory. At higher density three-pair amplitudes enter, and $p$ must stay small. A bath also breaks the factorization $\langle c^\dagger c\rangle=P^\dagger P$: scattering destroys $P$ while the carriers remain, so densities become independent variables. Equation (4) is less sensitive, since it uses the exciton probability and not its phase.

For the choice posed at the start, HF is sufficient for linear absorption in this model. In the co-circular channel it keeps blocking and exchange, but its error has to be checked; on the three-site ring it was 44 %. For a cross-circular signal, or any signal in which a biexciton line is to be read, the two-pair correlation has to be kept, either by propagating $C$ or through the two-pair eigenstates as in (4). The numerical output follows.

## Computed values

```
THREE-SITE RING, third-order signal, relative deviation from exact
uniform: truncated eqs, co-circular    6.5e-06
uniform: truncated eqs, cross-circular 7.5e-05
uniform: HF, co-circular    0.442
uniform: HF, cross-circular 1.000
uniform: HF/exact cross-circular size 8.0e-13
uniform: exact cross/co size ratio 0.480
non-uniform: truncated eqs, co-circular    5.9e-06
non-uniform: truncated eqs, cross-circular 5.1e-05
non-uniform: HF, co-circular    0.365
non-uniform: HF, cross-circular 1.636
non-uniform: HF/exact cross-circular size 1.3e+00
non-uniform: exact cross/co size ratio 0.249
INPUTS (rough, GaAs quantum-wire regime)
masses e, h, light h: 0.07, 0.35, 0.09 m0
dielectric constant static, high-freq: 12.5, 10.9
width 8.0 nm, spacing 8.0 nm, sites 12, gap 1.55 eV
hopping e, h: 8.50, 1.70 meV
V at 0, 1, 2 sites: 14.40, 10.18, 6.44 meV
line half width 0.3 meV, excitons per ring 0.05
exciton line density 5.21e+03 per cm
EXCITON AND BIEXCITON, 12 sites
exciton energy from gap -9.226 meV
rms electron-hole distance 9.9 nm
mean energy of exciton product -18.453 meV
biexciton energy from twice gap -19.182 meV
biexciton binding 0.730 meV
exciton line 1.54077 eV = 804.69 nm
exciton-biexciton line 1.54004 eV = 805.07 nm
strength ratio biexciton/exciton line 0.563
absorption change / linear peak at biexciton line +0.0220
absorption change / linear peak at exciton line -0.0408
first moment of the change, per unit strength 1.6e-14 meV
SIZE OF WHAT IS LEFT OUT
binding with 8, 16 sites: 1.156, 0.686 meV
binding with spacing 6 nm, 16 sites: 0.723 meV
binding with high-freq dielectric constant: 0.791 meV
thermal energy at 10 K: 0.862 meV
binding as temperature: 8.5 K
gap shift, width change 0.28 nm, hard walls: 7.1 meV
heavy-light hole splitting, hard walls: 48 meV
interband dipole length (Kane energy 25 eV): 0.63 nm
electron-hole exchange scale: 0.089 meV
```
